\section*{Relaxation around a diamond vacancy in the linearized Keating model, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: balance of forces}

\subsection{Three displacements under one force}

Take a silicon-like crystal and push an atom inward with a force of 5~eV/nm. Push three others in the same way, so that the four are the nearest neighbours of a common site. If that site is occupied, each of the four moves by 0.0036~nm. If the site is vacant, each moves by 0.0124~nm. If the site is vacant but every atom beyond the four is held fixed, each moves by 0.0080~nm. Removing one atom has therefore made its neighbours softer by a factor of 3.4, and a large part of the motion depends on the freedom of atoms farther out. The problem is to derive these numbers from the bond-stretching and bond-bending constants of the crystal.

The vacancy considered here is unreconstructed: the four neighbours keep tetrahedral symmetry and do not form pairs. The force is prescribed. It stands for the action of the electrons left in the dangling bonds, which a model of springs does not contain.

\subsection{Energy and conventions}

Let $d$ be the bond length. The four bond directions from an atom of the first sublattice are
\begin{equation}
\begin{aligned}
\mathbf n_0&=\tfrac{1}{\sqrt3}(1,1,1), & \mathbf n_1&=\tfrac{1}{\sqrt3}(1,-1,-1),\\
\mathbf n_2&=\tfrac{1}{\sqrt3}(-1,1,-1), & \mathbf n_3&=\tfrac{1}{\sqrt3}(-1,-1,1).
\end{aligned}
\end{equation}
They satisfy $\sum_i\mathbf n_i=0$ and $\mathbf n_i\cdot\mathbf n_j=-1/3$ for $i\ne j$. From an atom of the second sublattice the bonds point along $-\mathbf n_i$.

The Keating energy is
\begin{equation}
E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}\left(\mathbf r\cdot\mathbf r-d^2\right)^2
+\sum_{\rm angles}\frac{3\beta}{8d^2}\left(\mathbf r_j\cdot\mathbf r_k+\frac{d^2}{3}\right)^2 ,
\label{eq:keating}
\end{equation}
with each bond and each angle counted once. In an angle term, $\mathbf r_j$ and $\mathbf r_k$ are the two arms that start at the central atom. Both brackets vanish in the ideal crystal.

Let an arm have the ideal value $\mathbf a_j$, and let $\mathbf x_j$ and $\mathbf x_c$ be the displacements of its end and of the central atom. Then $\mathbf r_j=\mathbf a_j+\mathbf x_j-\mathbf x_c$, and to first order
\begin{equation}
\delta(\mathbf r_j\cdot\mathbf r_k)=\mathbf a_j\cdot(\mathbf x_k-\mathbf x_c)+\mathbf a_k\cdot(\mathbf x_j-\mathbf x_c).
\label{eq:linear}
\end{equation}
A bond is the case $j=k$. Since each bracket starts at zero, its square to second order is the square of this first-order change. Linearizing the forces therefore means inserting (\ref{eq:linear}) in (\ref{eq:keating}).

When an atom is removed, its bonds and the angles that contain it disappear. Each surviving term is still at its minimum, so the ideal positions remain an equilibrium. The Keating energy alone predicts no relaxation. We add a force $F\mathbf n_i$ on neighbour $i$, where $\mathbf n_i$ points away from the vacancy; an inward force has $F<0$.

\subsection{What the two constants measure}

Two homogeneous strains fix the meaning of $\alpha$ and $\beta$. Under a dilation $\mathbf r\to(1+\varepsilon)\mathbf r$, a bond term changes by $2\varepsilon d^2$ and an angle term by $-2\varepsilon d^2/3$. There are two bonds and six angles per atom, so the energy per atom is
\begin{equation}
2\,\frac{3\alpha}{8d^2}\,4\varepsilon^2d^4+6\,\frac{3\beta}{8d^2}\,\frac{4\varepsilon^2d^4}{9}=(3\alpha+\beta)\varepsilon^2d^2 .
\end{equation}
The volume strain is $3\varepsilon$, so this equals $\tfrac92B\varepsilon^2\Omega$, where $B$ is the bulk modulus. The cubic cell has edge $4d/\sqrt3$ and holds eight atoms, hence the volume per atom is $\Omega=8d^3/(3\sqrt3)$ and
\begin{equation}
B=\frac{\sqrt3\,(3\alpha+\beta)}{12\,d}.
\end{equation}

Next take strains $e_1,e_2,e_3$ along the cubic axes with zero sum. Neither strain shifts one sublattice against the other, because the twofold axes that survive at each atom leave no vector unchanged. A bond term changes by $\tfrac23d^2(e_1+e_2+e_3)=0$. For the arms $\mathbf n_0,\mathbf n_1$ the angle term changes by $\tfrac23d^2(e_1-e_2-e_3)=\tfrac43d^2e_1$. Each axis has two such pairs, so the energy per atom is
\begin{equation}
\frac{3\beta}{8d^2}\,2\,\frac{16d^4}{9}\sum_m e_m^2=\frac43\beta d^2\sum_m e_m^2 .
\end{equation}
The elastic energy is $\Omega[\tfrac12C_{11}\sum e_m^2+C_{12}(e_1e_2+e_2e_3+e_3e_1)]$. Zero total strain makes the last bracket $-\tfrac12\sum e_m^2$. Thus
\begin{equation}
C_{11}-C_{12}=\frac{8\beta d^2}{3\Omega}=\frac{\sqrt3\,\beta}{d}.
\end{equation}

The example uses $d=0.235$~nm, $\alpha=299.6$~eV/nm$^2$ (48~N/m) and $\beta=87.4$~eV/nm$^2$ (14~N/m). They give $B=97$~GPa and $C_{11}-C_{12}=103$~GPa, both close to the rough value of 100~GPa that applies to silicon.

\subsection{The terms lost with the atom}

Put the vacancy at the origin. Its neighbours lie at $d\mathbf n_i$. Neighbour $i$ has three other bonds, which lead to second neighbours at $d(\mathbf n_i-\mathbf n_j)$ with $j\ne i$. There are twelve of these, labelled $(i,j)$.

The load has tetrahedral symmetry about the origin, and so has the crystal, with or without the vacancy. The linearized force equations therefore turn any solution into another solution under each symmetry operation, and the average of these images is a solution with the full symmetry. This is the response we seek. Neighbour $i$ lies on a threefold axis and moves along it, by $u\,\mathbf n_i$. An atom placed at the origin would not move, since no vector is unchanged by all the operations. The second neighbours have displacements $\mathbf w_{ij}$ that are images of one another, so that
\begin{equation}
v=\mathbf n_i\cdot\mathbf w_{ij}
\end{equation}
is the same for all twelve.

Now compare the perfect crystal with the crystal that has a vacancy, for one and the same symmetric displacement. Three groups of terms are missing.

The four bonds to the origin each change by $2du$. Their energy is
\begin{equation}
4\,\frac{3\alpha}{8d^2}(2du)^2=6\alpha u^2 .
\end{equation}

The six angles centred at the origin have arms $d\mathbf n_i$ and $d\mathbf n_j$. Equation (\ref{eq:linear}) gives $2du\,\mathbf n_i\cdot\mathbf n_j=-\tfrac23du$, and their energy is
\begin{equation}
6\,\frac{3\beta}{8d^2}\,\frac{4d^2u^2}{9}=\beta u^2 .
\end{equation}

Each neighbour is the centre of three angles with one arm toward the origin, $-d\mathbf n_i$, and one toward a second neighbour, $-d\mathbf n_j$. The central atom moves by $u\mathbf n_i$ and the atom at the origin stays at rest, so the change is
\begin{equation}
-d\,\mathbf n_i\cdot(\mathbf w_{ij}-u\mathbf n_i)-d\,\mathbf n_j\cdot(0-u\mathbf n_i)
=-dv+du-\tfrac13du=d\left(\tfrac23u-v\right).
\end{equation}
There are twelve such angles, with energy
\begin{equation}
12\,\frac{3\beta}{8}\left(\tfrac23u-v\right)^2=\tfrac92\beta\left(\tfrac23u-v\right)^2
=2\beta u^2-6\beta uv+\tfrac92\beta v^2 .
\end{equation}

With $q=(u,v)^T$, the sum of the three groups is
\begin{equation}
E_{\rm lost}=\tfrac12q^TMq,\qquad
M=\begin{pmatrix}12\alpha+6\beta&-6\beta\\-6\beta&9\beta\end{pmatrix}.
\label{eq:M}
\end{equation}
The factors follow from $\tfrac12M_{uu}=6\alpha+\beta+2\beta$, $M_{uv}=-6\beta$ and $\tfrac12M_{vv}=\tfrac92\beta$. Two numbers are enough to describe everything that the removal takes away, although the relaxation itself extends through the whole crystal.

\subsection{Force balance}

Collect all displacements in a column $U$, and let $K_0$ be the stiffness matrix of the perfect crystal. Define two force patterns. The pattern $p_u$ has the vector $\mathbf n_i/4$ on each neighbour, and $p_v$ has $\mathbf n_i/12$ on each second neighbour $(i,j)$. For a symmetric displacement,
\begin{equation}
p_u\cdot U=\frac14\sum_iu=u,\qquad p_v\cdot U=\frac1{12}\sum_{i\ne j}v=v .
\end{equation}
The applied load is $4F\,p_u$. If $P=(p_u,p_v)$, then $q=P^TU$.

A further symmetric displacement $\delta U$ changes $E_{\rm lost}$ by $\delta q^TMq=\delta U\cdot PMq$. The gradient of the lost energy is itself symmetric, and so is $PMq$. Two symmetric columns that have the same product with every symmetric $\delta U$ are equal, so the gradient is $PMq$. The vacancy crystal obeys
\begin{equation}
K_0U-PMq=4F\,p_u .
\end{equation}
Moving the second term to the right gives a perfect crystal under the real load plus a fictitious load $PMq$, which cancels the springs that are no longer there:
\begin{equation}
K_0U=P(\varphi+Mq),\qquad \varphi=\begin{pmatrix}4F\\0\end{pmatrix}.
\end{equation}

The patterns carry no net force, so $K_0$ can be inverted on them; the free translation is fixed by keeping the origin at rest. Define the response
\begin{equation}
G_{ab}=p_a\cdot K_0^{-1}p_b,\qquad a,b\in\{u,v\}.
\end{equation}
Multiplying $U=K_0^{-1}P(\varphi+Mq)$ by $P^T$ gives $q=G(\varphi+Mq)$. Collecting $q$ on the left,
\begin{equation}
q=(1-GM)^{-1}G\varphi .
\label{eq:dyson}
\end{equation}
Its first component is proportional to $F$. Writing it as $u=F/k$,
\begin{equation}
\frac1k=4\left[(1-GM)^{-1}G\right]_{uu}.
\label{eq:kforce}
\end{equation}
Within the harmonic model, this is the relaxation in an infinite crystal.

\subsection{The perfect-crystal response}

In a periodic crystal of $N$ primitive cells, let an atom at $\mathbf X$ on sublattice $s$ have displacement $\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf X}\tilde{\mathbf u}_s(\mathbf k)$. A term centred on $s$ with arms $\mathbf a_j,\mathbf a_k$ ending on the other sublattice $s'$ has the amplitude
\begin{equation}
g\,\tilde u=\mathbf a_j\cdot\left(e^{i\mathbf k\cdot\mathbf a_k}\tilde{\mathbf u}_{s'}-\tilde{\mathbf u}_s\right)
+\mathbf a_k\cdot\left(e^{i\mathbf k\cdot\mathbf a_j}\tilde{\mathbf u}_{s'}-\tilde{\mathbf u}_s\right),
\end{equation}
where $\tilde u$ has six components and $g$ is a row. If $c$ is the prefactor of the term in (\ref{eq:keating}), the energy is $\tfrac N2\sum_{\mathbf k}\tilde u^\dagger D\tilde u$ with $D(\mathbf k)=\sum2c\,g^\dagger g$, summed over the four bonds and twelve angles of a primitive cell.

The transformed patterns are $\tfrac14\sum_i\mathbf n_ie^{-i\mathbf k\cdot d\mathbf n_i}$ on the neighbours' sublattice and $\tfrac1{12}\sum_{i\ne j}\mathbf n_ie^{-i\mathbf k\cdot d(\mathbf n_i-\mathbf n_j)}$ on the vacancy's own. The work of pattern $p_b$ is $\sum_{\mathbf k}\hat p_b^\dagger\tilde u$, so equilibrium requires $ND\tilde u=\hat p_b$, and
\begin{equation}
G_{ab}=\frac1N\sum_{\mathbf k\ne0}\hat p_a^\dagger D^{-1}\hat p_b .
\end{equation}
The point $\mathbf k=0$ drops out because $\sum_i\mathbf n_i=0$ makes both patterns vanish there. Near it, $\hat p$ is of order $k$ and $D^{-1}$ at most of order $k^{-2}$. The summand stays finite but depends on direction, and on a mesh of $n^3$ points the leading error is of order $n^{-3}$. Combining two meshes as $G_{32}+(G_{32}-G_{16})/7$ removes it. The result, in nm$^2$/eV, is
\begin{equation}
G_{uu}=1.800\times10^{-4},\quad G_{uv}=3.917\times10^{-5},\quad G_{vv}=7.768\times10^{-5}.
\end{equation}

From (\ref{eq:M}), $M_{uu}=4119.4$, $M_{uv}=-524.3$ and $M_{vv}=786.4$~eV/nm$^2$. Hence
\begin{equation}
1-GM=\begin{pmatrix}0.2791&0.0636\\-0.1206&0.9594\end{pmatrix},
\end{equation}
whose determinant is 0.2754. For $F=-5$~eV/nm, $G\varphi=(-3.600,-0.783)\times10^{-3}$~nm. The first row of the inverse gives
\begin{equation}
u=\frac{0.9594(-3.600)-0.0636(-0.783)}{0.2754}\times10^{-3}\ {\rm nm}=-0.0124\ {\rm nm},
\end{equation}
and therefore, before rounding $u$, $k=404.5$~eV/nm$^2$, or 65~N/m. The second row gives $v=-0.0024$~nm. With $M=0$ the same formula describes an occupied site: $k_0=1/(4G_{uu})=1389$~eV/nm$^2$ and a displacement of $-0.0036$~nm.

\section{Second derivation: minimum of energy}

The balance of forces has given a stiffness of 404.5~eV/nm$^2$ for the neighbours of the vacancy, against 1389~eV/nm$^2$ around an occupied site, and so the displacements of 0.0124 and 0.0036~nm. It remains to obtain the vacancy result again from the minimum of energy, to derive the clamped value of 0.0080~nm, and to examine why the neighbours become so soft and how far the model can be trusted.

Numerical values quoted here were computed with a short program.
